# Which threading dislocations react: Frank's rule for twelve signed Burgers vectors: a program that tests the result

```python
"""Frank's rule for the twelve signed Burgers vectors (a/2)<110>.

Result under test: a thread b1 annihilates with one type (-b1), fuses with
exactly four types (b1.b2 = -1 in units a^2/4) into another (a/2)<110>,
has two ties, and is repelled by the remaining five (itself included).
Both threads use the same line sense l.  Line energy per length is
b.B.b ln(R/r0); the radial force between parallel threads is A/r with
A = 2 b1.B.b2 (A < 0: attraction).  mu, nu: shear modulus, Poisson ratio.
"""
import itertools
import numpy as np
import sympy as sp
from scipy import constants as const

# ---------- enumeration and integer classification ----------
burgers = np.array([v for v in itertools.product((-1, 0, 1), repeat=3)
                    if sum(abs(x) for x in v) == 2])
primitive = np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]])
lattice = np.array([np.array(c) @ primitive
                    for c in itertools.product(range(-4, 5), repeat=3)
                    if any(c)])
norms = (lattice**2).sum(axis=1)
shortest = {tuple(v) for v in lattice[norms == norms.min()]}
burgers_set = {tuple(v) for v in burgers}
assert shortest == burgers_set and len(burgers_set) == 12
assert np.array_equal(burgers.T @ burgers, 8*np.eye(3, dtype=int))


def classify(dot):
    return {-2: "annihilate", -1: "fuse", 0: "tie",
            1: "repel", 2: "same"}[int(dot)]


for first in burgers:
    found = {"annihilate": 0, "fuse": 0, "tie": 0, "repel": 0, "same": 0}
    for second in burgers:
        total = first + second
        change = total @ total - first @ first - second @ second
        label = classify(first @ second)
        found[label] += 1
        # Compare the dot-product label with energy and lattice membership.
        assert (label == "annihilate") == (not total.any())
        assert (label == "fuse") == (change < 0 and total.any())
        assert (label == "fuse") == (tuple(total) in burgers_set)
        assert (label == "tie") == (change == 0)
    assert list(found.values()) == [1, 4, 2, 4, 1]

# ---------- glide planes and types driven by biaxial (001) stress ----------
normals = np.array([[1, 1, 1], [1, 1, -1], [1, -1, 1], [-1, 1, 1]])


def can_glide(b, line):
    return any(n @ b == 0 and n @ line == 0 for n in normals)


driven = [b for b in burgers
          if any(n @ b == 0 and b[:2] @ n[:2] != 0 for n in normals)]
assert len(driven) == 8 and all(b[2] != 0 for b in driven)

# ---------- elastic energy tensor of a straight dislocation ----------
delta = np.eye(3)


def stiffness(c11, c12, c44):
    cubic = np.zeros((3, 3, 3, 3))
    for p in range(3):
        cubic[p, p, p, p] = 1
    return (c12*np.einsum("ij,kl->ijkl", delta, delta)
            + c44*(np.einsum("ik,jl->ijkl", delta, delta)
                   + np.einsum("il,jk->ijkl", delta, delta))
            + (c11 - c12 - 2*c44)*cubic)


def energy_tensor(C, line, n_angle=32):
    line = np.asarray(line, float)/np.linalg.norm(line)
    e1 = np.cross(line, delta[np.argmin(abs(line))])
    e1 /= np.linalg.norm(e1)
    e2 = np.cross(line, e1)
    psi = np.pi*np.arange(n_angle)[:, None]/n_angle
    n = np.cos(psi)*e1 + np.sin(psi)*e2
    m = -np.sin(psi)*e1 + np.cos(psi)*e2

    def contract(u, v):
        return np.einsum("aj,ijkl,al->aik", u, C, v)
    M = contract(m, m) - contract(m, n) @ np.linalg.solve(
        contract(n, n), contract(n, m))
    B = M.mean(axis=0)/(4*np.pi)
    return (B + B.T)/2


def isotropic_coefficient(b1, b2, line, mu, nu):
    line = np.asarray(line, float)/np.linalg.norm(line)
    return mu/(2*np.pi)*(b1 @ b2 - nu*(b1 @ line)*(b2 @ line))/(1 - nu)


# ---------- rough inputs for a strained silicon film ----------
# The mobility is a tenth of the usual 60-degree fit for silicon, which has
# the same prefactor and barrier but a reference stress of 1 MPa.
a = 0.543e-9
c11, c12, c44 = 166e9, 64e9, 80e9
strain, thickness = 1e-3, 500e-9
fault_energy = 0.05
mobility_v0, mobility_tau0, barrier_eV = 1e4, 10e6, 2.2
T_hot, T_cold = 1000.0, 600.0
mu = (c11 - c12 + 3*c44)/5
lam = (c11 + 4*c12 - 2*c44)/5
nu = lam/(2*(lam + mu))
C_si = stiffness(c11, c12, c44)
C_iso = stiffness(lam + 2*mu, lam, mu)

# Quadrature of the energy tensor against the isotropic closed form.
rng = np.random.default_rng(4)
for line in rng.normal(size=(10, 3)):
    B = energy_tensor(C_iso, line)
    for b1 in burgers:
        for b2 in burgers:
            assert abs(2*b1 @ B @ b2 - isotropic_coefficient(
                b1, b2, line, mu, nu)) < 1e-9*mu
    B_zero = energy_tensor(stiffness(2*mu, 0, mu), line)
    assert np.allclose(B_zero, mu/(4*np.pi)*delta, atol=1e-10*mu)

# ---------- independent road: displacement, stress, Peach-Koehler ----------
x, y = sp.symbols("x y", real=True)
G, P = sp.symbols("G P", positive=True)
be, bs, px, py, ps = sp.symbols("be bs px py ps", real=True)
r2 = x**2 + y**2
theta = sp.atan2(y, x)
u = [be/(2*sp.pi)*(theta + x*y/(2*(1 - P)*r2)),
     -be/(2*sp.pi)*((1 - 2*P)/(4*(1 - P))*sp.log(r2)
                    + (x**2 - y**2)/(4*(1 - P)*r2)),
     bs*theta/(2*sp.pi)]
grad = sp.Matrix(3, 3, lambda i, j: sp.diff(u[i], (x, y)[j])
                 if j < 2 else 0)
strain_sym = (grad + grad.T)/2
stress = (2*G*strain_sym
          + 2*G*P/(1 - 2*P)*strain_sym.trace()*sp.eye(3)).applyfunc(sp.factor)
for i in range(3):
    assert sp.simplify(sp.diff(stress[i, 0], x)
                       + sp.diff(stress[i, 1], y)) == 0
g = stress*sp.Matrix([px, py, ps])
radial_times_r = x*g[1] - y*g[0]
expected = G/(2*sp.pi)*(bs*ps + be*px/(1 - P))
assert sp.simplify(radial_times_r - expected) == 0
values = {G: 1.0, P: 0.22, be: 0.7, bs: 0.4}
grad_f = sp.lambdify((x, y), grad.subs(values), "numpy")
stress_f = sp.lambdify((x, y), stress.subs(values), "numpy")
closure, core_force = np.zeros(3), np.zeros(3)
n_ring = 120
for t in 2*np.pi*(np.arange(n_ring) + 0.5)/n_ring:
    c, s = np.cos(t), np.sin(t)
    weight = 2*np.pi/n_ring
    closure += np.array(grad_f(c, s), float) @ [-s, c, 0]*weight
    core_force += np.array(stress_f(c, s), float) @ [c, s, 0]*weight
assert np.allclose(closure, [0.7, 0, 0.4], atol=1e-10)
assert np.allclose(core_force, 0, atol=1e-10)

# ---------- eigenvalue ratio below three preserves the four partners -------
dots = burgers @ burgers.T
for _ in range(2000):
    Q = np.linalg.qr(rng.normal(size=(3, 3)))[0]
    K = Q @ np.diag(rng.uniform(1, 2.99, 3)) @ Q.T
    coupling = burgers @ K @ burgers.T
    assert (coupling[dots == -1] < 0).all()
    assert (coupling[dots == 1] > 0).all()
b1 = np.array([1, 0, 1])
b2 = np.array([-1, 1, 0])
axis = (b1 + b2)/np.linalg.norm(b1 + b2)
assert b1 @ (delta + 1.99*np.outer(axis, axis)) @ b2 < 0
assert b1 @ (delta + 2.01*np.outer(axis, axis)) @ b2 > 0


def scan_silicon(n_lines, n_angle):
    k = np.arange(n_lines)
    z = (k + 0.5)/n_lines
    phi = np.pi*(1 + 5**0.5)*k
    lines = np.column_stack((np.sqrt(1 - z*z)*np.cos(phi),
                             np.sqrt(1 - z*z)*np.sin(phi), z))
    lines = np.vstack((lines, [[0, 0, 1], [0, 1, 1], [1, 1, 1]]))
    largest = 0.0
    for line in lines:
        B = energy_tensor(C_si, line, n_angle)
        eig = np.linalg.eigvalsh(B)
        largest = max(largest, eig[-1]/eig[0])
        coupling = burgers @ B @ burgers.T
        assert (coupling[dots == -1] < 0).all()
        assert (coupling[dots == 1] > 0).all()
    return largest


ratio_coarse = scan_silicon(400, 32)
ratio_fine = scan_silicon(1600, 64)
assert ratio_fine < 3 and abs(ratio_fine - ratio_coarse) < 0.02

# ---------- worked example ----------
line = np.array([0, 1, 1])
half = a/2
b_length = half*np.sqrt(2)
to_eV_nm = 1e-9/const.e
B_si = energy_tensor(C_si, line, 64)
plane = np.array([1, 1, -1])
assert plane @ b1 == plane @ b2 == plane @ line == 0
eps = np.diag([strain, strain, -2*c12/c11*strain])
sigma = np.einsum("ijkl,kl->ij", C_si, eps)
assert abs(sigma[2, 2]) < 1e-9*sigma[0, 0]
assert np.isclose(sigma[0, 0], (c11 + c12 - 2*c12**2/c11)*strain)
unit_plane = plane/np.sqrt(3)
drive = abs(half*b1 @ sigma @ unit_plane)
drive_partner = abs(half*b2 @ sigma @ unit_plane)
assert drive_partner < 1e-9*drive
A_iso = half**2*isotropic_coefficient(b1, b2, line, mu, nu)
A_si = 2*half**2*b1 @ B_si @ b2
capture_iso, capture_si = -A_iso/drive, -A_si/drive
gain = -A_si*np.log(capture_si/b_length)
core_shift = -A_si*np.log(4)

# Shockley partials of b1 on the same plane, in units a/6.
partial1, partial2 = np.array([2, -1, 1]), np.array([1, 1, 2])
assert np.array_equal(partial1 + partial2, 3*b1)
assert plane @ partial1 == plane @ partial2 == 0
split = 2*(a/6)**2*partial1 @ B_si @ partial2/fault_energy

# Misfit segment left behind in the interface and its backward pull.
misfit_line = np.cross(plane, [0, 0, 1])
B_misfit = energy_tensor(C_si, misfit_line, 64)
tension = half**2*b1 @ B_misfit @ b1*np.log(thickness/b_length)
slant = thickness/np.sqrt(1 - unit_plane[2]**2)
tension_share = tension/(drive*slant)


def travel_time(T):
    speed = (mobility_v0*drive/b_length/mobility_tau0
             * np.exp(-barrier_eV*const.e/(const.k*T)))
    return capture_si/speed


def show(v):
    return "[" + " ".join(f"{int(q):2d}" for q in v) + "]"


print("Counts for each b1:", found)
print("Types driven by biaxial (001) stress:", len(driven))
for name in ("annihilate", "fuse"):
    print(f"  driven partners of b1 that {name}:",
          sum(classify(b1 @ b) == name for b in driven))
print(f"Rough silicon inputs: a = {a*1e9:.3f} nm")
print(f"  C11, C12, C44 = {c11/1e9:.0f}, {c12/1e9:.0f}, {c44/1e9:.0f} GPa")
print(f"  Voigt mu = {mu/1e9:.1f} GPa, nu = {nu:.3f}")
print(f"  |b| = {b_length*1e9:.3f} nm")
print(f"  strain = {100*strain:.2f} %, film = {thickness*1e9:.0f} nm")
print(f"b1 = (a/2){show(b1)}, line = {show(line)}")
print("b2 and sum in a/2; dot and sum^2 in a^2/4; A in eV/nm")
print("b2         dot sum        sum^2  A_iso   A_Si  b2/sum glide  class")
for b in sorted(burgers, key=lambda v: int(b1 @ v)):
    total = b1 + b
    ai = half**2*isotropic_coefficient(b1, b, line, mu, nu)*to_eV_nm
    an = 2*half**2*b1 @ B_si @ b*to_eV_nm
    label = classify(b1 @ b)
    partner_glide = "yes" if can_glide(b, line) else "no"
    product_glide = ("yes" if can_glide(total, line) else "no") \
        if label == "fuse" else "-"
    print(f"{show(b)} {b1 @ b:3d} {show(total)} {total @ total:3d} "
          f"{ai:7.2f} {an:7.2f}  {partner_glide}/{product_glide}  {label}")
lomer = b1 + np.array([-1, -1, 0])
assert can_glide(np.array([-1, -1, 0]), line) and not can_glide(lomer, line)
print(f"Largest eigenvalue ratio of B, Si, scanned lines: {ratio_fine:.4f}")
print(f"  shift from coarser mesh: {ratio_fine - ratio_coarse:.1e}")
print(f"Coplanar partner b2 = (a/2){show(b2)}")
print(f"Biaxial stress: {sigma[0, 0]/1e6:.1f} MPa")
print(f"Resolved shear stress on b1: {drive/b_length/1e6:.1f} MPa")
print(f"Misfit glide force on b1: {drive*1e3:.2f} mN/m")
print(f"Capture distance, isotropic: {capture_iso*1e9:.1f} nm")
print(f"Capture distance, anisotropic: {capture_si*1e9:.1f} nm")
print(f"Capture distance / film thickness: {capture_si/thickness:.3f}")
print(f"Energy released, r0 = |b|: {gain*to_eV_nm:.1f} eV/nm")
print(f"  added if r0 = |b|/4: {core_shift*to_eV_nm:.1f} eV/nm")
print(f"kT at {T_hot:.0f} K: {const.k*T_hot/const.e:.4f} eV")
print(f"Rough stacking-fault energy: {fault_energy*1e3:.0f} mJ/m2")
print(f"Splitting of b1 into partials: {split*1e9:.1f} nm")
print(f"Misfit-segment tension: {tension*1e9:.2f} nN")
print(f"  share of total misfit drive: {100*tension_share:.0f} %")
print(f"Mobility, a tenth of the usual silicon fit (glide times ten times too long): v0 = {mobility_v0:.0e} m/s at "
      f"{mobility_tau0/1e6:.0f} MPa, barrier {barrier_eV:.1f} eV")
for T in (T_hot, T_cold):
    print(f"Time to glide the capture distance, {T:.0f} K: "
          f"{travel_time(T):.1e} s")
print("all assertions hold")
```

Running it gives:

```
Counts for each b1: {'annihilate': 1, 'fuse': 4, 'tie': 2, 'repel': 4, 'same': 1}
Types driven by biaxial (001) stress: 8
  driven partners of b1 that annihilate: 1
  driven partners of b1 that fuse: 2
Rough silicon inputs: a = 0.543 nm
  C11, C12, C44 = 166, 64, 80 GPa
  Voigt mu = 68.4 GPa, nu = 0.217
  |b| = 0.384 nm
  strain = 0.10 %, film = 500 nm
b1 = (a/2)[ 1  0  1], line = [ 0  1  1]
b2 and sum in a/2; dot and sum^2 in a^2/4; A in eV/nm
b2         dot sum        sum^2  A_iso   A_Si  b2/sum glide  class
[-1  0 -1]  -2 [ 0  0  0]   0  -12.10  -11.79  yes/-  annihilate
[-1 -1  0]  -1 [ 0 -1  1]   2   -5.70   -5.15  yes/no  fuse
[-1  1  0]  -1 [ 0  1  1]   2   -7.09   -7.11  yes/yes  fuse
[ 0 -1 -1]  -1 [ 1 -1  0]   2   -5.01   -4.68  yes/yes  fuse
[ 0  1 -1]  -1 [ 1  1  0]   2   -6.40   -6.64  no/yes  fuse
[-1  0  1]   0 [ 0  0  2]   4   -0.69   -0.47  yes/-  tie
[ 1  0 -1]   0 [ 2  0  0]   4    0.69    0.47  yes/-  tie
[ 0 -1  1]   1 [ 1 -1  2]   6    6.40    6.64  no/-  repel
[ 0  1  1]   1 [ 1  1  2]   6    5.01    4.68  yes/-  repel
[ 1 -1  0]   1 [ 2 -1  1]   6    7.09    7.11  yes/-  repel
[ 1  1  0]   1 [ 2  1  1]   6    5.70    5.15  yes/-  repel
[ 1  0  1]   2 [ 2  0  2]   8   12.10   11.79  yes/-  same
Largest eigenvalue ratio of B, Si, scanned lines: 1.5090
  shift from coarser mesh: 7.1e-06
Coplanar partner b2 = (a/2)[-1  1  0]
Biaxial stress: 180.7 MPa
Resolved shear stress on b1: 73.8 MPa
Misfit glide force on b1: 28.32 mN/m
Capture distance, isotropic: 40.1 nm
Capture distance, anisotropic: 40.2 nm
Capture distance / film thickness: 0.080
Energy released, r0 = |b|: 33.1 eV/nm
  added if r0 = |b|/4: 9.9 eV/nm
kT at 1000 K: 0.0862 eV
Rough stacking-fault energy: 50 mJ/m2
Splitting of b1 into partials: 6.7 nm
Misfit-segment tension: 6.77 nN
  share of total misfit drive: 39 %
Mobility, a tenth of the usual silicon fit (glide times ten times too long): v0 = 1e+04 m/s at 10 MPa, barrier 2.2 eV
Time to glide the capture distance, 1000 K: 6.7e-02 s
Time to glide the capture distance, 600 K: 1.6e+06 s
all assertions hold
```
